# Mutual heating of surface lines: one image is not enough

## 1. Problem and conventions

A test chip carries parallel metal heater and sensor lines on a glass slide of thickness $t$. The glass has a uniform, constant thermal conductivity $k$. The coordinate $z$ runs from the heated surface ($z=0$) into the glass, and $x$ runs across the lines. The slide is unbounded in $x$, and nothing varies along the lines. $T$ is the steady temperature rise above the base at $z=t$, which is held isothermal. $P'$ is the heating power per unit length of a line, and all of it enters the glass. Sensor lines release no heat and do not disturb the heat flow.

For one narrow heater at $x=0$ the conditions are

$$\nabla^2T=0\ \ (0<z<t),\qquad T(x,t)=0,\qquad -k\,\partial_zT(x,0)=P'\,\delta(x), \tag{1}$$

with $T\to0$ as $|x|\to\infty$. The third condition contains two demands: the power $P'$ enters at the line, and no heat crosses the surface elsewhere.

A heater finger of width $w$ releases its power uniformly over its width. Its mean temperature follows from averaging the line solution over source point and field point. Their separation $u$ has the density $2(w-u)/w^2$ on $0<u<w$, so for any length $a$

$$\left\langle\ln\frac{a}{u}\right\rangle=\frac{2}{w^2}\int_0^w (w-u)\ln\frac{a}{u}\,du=\ln\frac{a}{w}+\frac32 . \tag{2}$$

We want three results: the surface profile $T(x,0)$, the mean self-heating of a finger with $w\ll t$, and the mean finger temperature in an infinite array of equally powered fingers of pitch $s$, with $w\ll s\ll t$.

## 2. Wrong attempt

**This attempt contains an error that spoils its results. Do not use them.**

> **W1.** In a half-space with an insulated surface, the heat $P'$ spreads over half-circles of length $\pi r$. This gives $T=-(P'/\pi k)\ln r$ plus a constant, which is the field of a line source of strength $2P'$ in a full space.
>
> **W2.** To hold the base at zero, place one sink of strength $-2P'$ at the mirror point $z=2t$:
>
> $$T_1(x,z)=\frac{P'}{2\pi k}\ln\frac{x^2+(2t-z)^2}{x^2+z^2}.$$
>
> This vanishes at $z=t$. The surface was insulated in W1, so it still is, and all conditions are met.
>
> **W3.** On the surface,
>
> $$T_1(x,0)=\frac{P'}{2\pi k}\ln\left(1+\frac{4t^2}{x^2}\right).$$
>
> **W4.** For $|x|\ll t$ this is $(P'/\pi k)\ln(2t/|x|)$, so by (2) the mean self term is
>
> $$\frac{P'}{\pi k}\left[\ln\frac{2t}{w}+\frac32\right].$$
>
> **W5.** In an array, add the neighbours at $x=\pm ns$. With $\prod_{n\ge1}(1+a^2/n^2)=\sinh(\pi a)/(\pi a)$ and $a=2t/s$,
>
> $$\frac{T}{P'}=\frac1{\pi k}\left[\ln\frac{s\,\sinh(2\pi t/s)}{\pi w}+\frac32\right]\to\frac{2t}{ks}+\frac1{\pi k}\left[\ln\frac{s}{2\pi w}+\frac32\right]\quad(s\ll t).$$

## 3. The symptom

Count the heat that leaves through the base. From W2,

$$-k\,\partial_zT_1(x,t)=\frac{2P'}{\pi}\,\frac{t}{x^2+t^2},\qquad \int_{-\infty}^{\infty}\frac{2P'}{\pi}\,\frac{t}{x^2+t^2}\,dx=2P'.$$

The heater supplies $P'$, but the base receives $2P'$. In a steady state without other sources this is impossible.

The array shows the same defect. Average the temperature over one pitch at fixed depth. The sideways flow drops out by periodicity, so the average obeys one-dimensional conduction with flux $P'/s$, and the mean surface temperature must be $P't/(ks)$. The attempt gives instead

$$\frac1s\int_{-\infty}^{\infty}T_1(x,0)\,dx=\frac{2P't}{ks},$$

which is twice the required value. This is the factor 2 in the first term of W5.

## 4. The faulty line

The fault is the sentence in W2 that says the surface "still is" insulated. The source at $z=0$ sends no heat across the surface at $x\ne0$, but the sink at $z=2t$ draws heat through it:

$$-k\,\partial_zT_1(x,0)=\frac{2P'}{\pi}\,\frac{t}{x^2+4t^2}\qquad(x\neq0).$$

The integral of this flux over $x$ is $P'$. It is the missing item in the heat count: the heater supplies one $P'$, and the surface that should be insulated lets in another.

## 5. Mended derivation

### All images

The sink at $2t$ needs a partner of equal sign at $-2t$, so that the surface is insulated again. That partner spoils the base, which calls for a source at $4t$. This in turn needs a source at $-4t$, and so on. The complete set is

$$\text{strength }2P'(-1)^n\ \text{ at }\ z=2nt,\qquad n=0,\pm1,\pm2,\dots$$

Reflection in $z=0$ maps $n$ to $-n$ and keeps the signs, as insulation requires. Reflection in $z=t$ maps $n$ to $1-n$ and reverses the signs, as a base at zero requires.

### Summing the series

Let $\zeta=z+ix$. The distance from a field point to the image at $z=2nt$ is $|\zeta-2nt|$. The sources lie at $\zeta=4mt$ and the sinks at $\zeta=(4m+2)t$, with $m$ any integer. Euler's products are

$$\sin\frac{\pi\zeta}{4t}=\frac{\pi\zeta}{4t}\prod_{m\ge1}\left[1-\frac{\zeta^2}{(4mt)^2}\right],\qquad \cos\frac{\pi\zeta}{4t}=\prod_{m\ge1}\left[1-\frac{\zeta^2}{(4m-2)^2t^2}\right].$$

Up to constants, the logarithms of their moduli are therefore the sums of $\ln r$ over all sources and over all sinks. Subtracting gives

$$T(x,z)=-\frac{P'}{\pi k}\ln\left|\tan\frac{\pi(z+ix)}{4t}\right|=\frac{P'}{2\pi k}\ln\frac{\cosh(\pi x/2t)+\cos(\pi z/2t)}{\cosh(\pi x/2t)-\cos(\pi z/2t)}. \tag{3}$$

No further constant is needed, because (3) vanishes at $z=t$, where the cosine is zero. The remaining conditions hold too:

- **Laplace's equation.** $T$ is the logarithm of the modulus of an analytic function that has neither zeros nor poles inside the slab.
- **Insulated surface.** $T$ is even in $z$, so $\partial_zT=0$ at $z=0$, $x\ne0$.
- **Source strength.** Near the origin $T\approx-(P'/\pi k)\ln(\pi r/4t)$, which sends $P'$ through a small half-circle.
- **Heat count.** The base flux is $(P'/2t)\,/\cosh(\pi x/2t)$, and its integral over $x$ is $P'$.

### Surface profile and screening

At $z=0$, the half-angle formulas turn (3) into

$$\boxed{T(x,0)=\frac{P'}{\pi k}\ln\coth\frac{\pi|x|}{4t}} \tag{4}$$

Since $\ln\coth v=2\,\mathrm{artanh}(e^{-2v})$ for $v>0$, the far profile is

$$T(x,0)\to\frac{2P'}{\pi k}\,e^{-\pi|x|/(2t)}\qquad(|x|\gg t).$$

The base screens the heater exponentially. The single image gives $(2P'/\pi k)\,t^2/x^2$ in the same limit, a power law.

### One finger and several fingers

For $|x|\ll t$, (4) becomes $(P'/\pi k)\ln(4t/\pi|x|)$. With (2), the mean self term for $w\ll t$ is

$$\boxed{T_{\rm self}=\frac{P'}{\pi k}\left[\ln\frac{4t}{\pi w}+\frac32\right]} \tag{5}$$

The conduction problem is linear, so the contributions of several fingers add. For fingers at $x_i$ whose separations are large compared with $w$,

$$T_i=\frac1{\pi k}\left\{P'_i\left[\ln\frac{4t}{\pi w}+\frac32\right]+\sum_{j\ne i}P'_j\ln\coth\frac{\pi|x_i-x_j|}{4t}\right\}. \tag{6}$$

### Infinite array

For equal powers at pitch $s$, the heat input is a Fourier series with wavenumbers $q_m=2\pi m/s$:

$$P'\sum_n\delta(x-ns)=\frac{P'}{s}\left[1+2\sum_{m\ge1}\cos q_mx\right].$$

The constant part produces the surface temperature $P't/(ks)$. A flux $\cos qx$ produces $\cos(qx)\,\sinh[q(t-z)]/[kq\cosh(qt)]$, which is $\cos(qx)\tanh(qt)/(kq)$ at the surface. Hence

$$\frac{T(x,0)}{P'}=\frac{t}{ks}+\frac1{\pi k}\sum_{m\ge1}\frac{\tanh(q_mt)}{m}\cos q_mx .$$

For $s\ll t$ every $\tanh(q_mt)$ tends to 1, and the sum becomes $-\ln[2\sin(\pi|x|/s)]$ for $0<|x|<s$. Near a finger, where $|x|\ll s$, this is $\ln(s/2\pi|x|)$. Averaging with (2) gives, for $w\ll s\ll t$,

$$\boxed{\frac{T}{P'}=\frac{t}{ks}+\frac1{\pi k}\left[\ln\frac{s}{2\pi w}+\frac32\right]} \tag{7}$$

The first term is the slab resistance that the symptom called for. The second describes spreading from a finger into its own pitch.

## 6. Size of the error on the glass slide

The model slide has an assumed conductivity $k$ = 1 W/(m K). Its thickness is $t$ = 0.5 mm, the heater width is $w$ = 0.01 mm, and the heater power is $P'$ = 5 W/m.

**Sensor lines.** The table gives the temperature rise at the centre of a sensor at distance $d$ from a single heater, treated as a line source.

| $d$ (mm) | Correct, from (4) (K) | Wrong, from W3 (K) | Wrong / correct |
|---|---|---|---|
| 0.25 | 1.57 | 2.25 | 1.44 |
| 0.5 | 0.671 | 1.28 | 1.91 |
| 1 | 0.138 | 0.552 | 4.01 |
| 2 | 0.00594 | 0.178 | 29.9 |

The wrong value is too high in every row, and the ratio grows with distance. Both formulas are proportional to $1/k$. If you extract $k$ from a sensor reading with W3, the result is therefore too large by the factor in the last column.

**Heater line.** The mean self-heating is 9.00 K from (5) and 9.72 K from W4. The difference is $(P'/\pi k)\ln(\pi/2)$, or 0.719 K, and does not depend on $w$. Relative to the correct value it is 7.99 %, which is a smaller relative error than for any sensor in the table.

**Heater array.** Now let heaters of the same width and power repeat at a pitch $s$ = 0.1 mm.

| | Correct, from (7) | Wrong, from the limit in W5 |
|---|---|---|
| $T/P'$ (m K/W) | 5.63 | 10.6 |
| Mean finger temperature rise (K) | 28.1 | 53.1 |

The two values of $T/P'$ differ by $t/(ks)$ = 5.00 m K/W, one full slab resistance. It belongs to the heat that the single image lets in through the surface.